# Why one displaced atom fixes the harmonic force constants of cubic silicon: test program

```python
# Result under test: in a cubic diamond-structure supercell, the forces of ONE
# run (one atom moved by d along a cube axis) give all harmonic force constants
# with an error of order d^2. The opposite run follows from a site operation R
# with R u = -u, although the site has no inversion.
# Symbols: u displacement, F force, H[j,a,i,b] = -dF[j,a]/du[i,b],
# third = second derivatives of -F with respect to the moved atom.
# Units: nm, eV, atomic mass unit, THz. Site coordinates are integers in a/4.
# Model: Morse bonds plus angle springs, round values in the silicon regime.
from itertools import permutations, product
from types import SimpleNamespace
import numpy as np
from scipy import constants as sc

LATTICE = 0.54        # nm
BOND_DEPTH = 2.0      # eV
BOND_DECAY = 14.0     # 1/nm
ANGLE_K = 2.0         # eV, energy = ANGLE_K/2 * (cos + 1/3)^2
MASS = 28.0           # u
STEP = 0.001          # nm
NOISE = 0.001         # eV/nm, standard deviation of each force component
TEMPERATURE = 300.0   # K
TA_X_ROUGH = 4.5      # THz, rough size for real silicon, comparison only
R0 = np.sqrt(3) * LATTICE / 4
TETRA = np.array([(1, 1, 1), (1, -1, -1), (-1, 1, -1), (-1, -1, 1)])
OFFDIAG = 1 - np.eye(4)
TINY = 1e-20          # complex-step length


def build(cells):
    periods = 4 * np.array(cells)
    fcc = [(0, 0, 0), (0, 2, 2), (2, 0, 2), (2, 2, 0)]
    pos = np.array([4 * np.array(c) + np.array(f) + s
                    for c in product(*[range(k) for k in cells])
                    for f in fcc for s in (0, 1)])
    lookup = -np.ones(periods, dtype=int)
    lookup[tuple(pos.T)] = np.arange(len(pos))
    sub = np.arange(len(pos)) % 2
    delta = TETRA[None] * (1 - 2 * sub)[:, None, None]
    target = (pos[:, None] + delta) % periods
    nbr = lookup[target[..., 0], target[..., 1], target[..., 2]]
    assert nbr.min() >= 0
    return SimpleNamespace(n=len(pos), pos=pos, periods=periods, sub=sub,
                           lookup=lookup, delta=delta, nbr=nbr)


def geometry(u, cr):
    v = cr.delta * LATTICE / 4 + u[..., cr.nbr, :] - u[..., :, None, :]
    r = np.sqrt((v * v).sum(-1))
    n = v / r[..., None]
    cosine = np.einsum('...pa,...qa->...pq', n, n)
    decay = np.exp(-BOND_DECAY * (r - R0))
    return r, n, cosine, (cosine + 1 / 3) * OFFDIAG, decay


def energy(u, cr):
    r, n, cosine, dev, decay = geometry(u, cr)
    bonds = 0.5 * BOND_DEPTH * ((1 - decay) ** 2).sum((-1, -2))
    return bonds + 0.25 * ANGLE_K * (dev ** 2).sum((-1, -2, -3))


def forces(u, cr):
    r, n, cosine, dev, decay = geometry(u, cr)
    grad = (BOND_DEPTH * BOND_DECAY * (1 - decay) * decay)[..., None] * n
    turn = dev @ n - (dev * cosine).sum(-1)[..., None] * n
    grad = grad + ANGLE_K * turn / r[..., None]
    back = grad[..., cr.nbr, np.arange(4), :]
    return grad.sum(-2) - back.sum(-2)


def unit_moves(cr):
    return np.eye(3 * cr.n).reshape(3 * cr.n, cr.n, 3)


def hessian(cr):
    f = forces(1j * TINY * unit_moves(cr), cr).imag / TINY
    return -f.reshape(3 * cr.n, 3 * cr.n).T.reshape(cr.n, 3, cr.n, 3)


def find_operations(cr):
    found = []
    for order in permutations(range(3)):
        for signs in product((1, -1), repeat=3):
            rot = np.zeros((3, 3), dtype=int)
            rot[np.arange(3), order] = signs
            if not np.array_equal(abs(rot) @ cr.periods, cr.periods):
                continue
            turned = cr.pos @ rot.T
            for i in range(cr.n):
                image = (turned - turned[0] + cr.pos[i]) % cr.periods
                perm = cr.lookup[tuple(image.T)]
                if perm.min() >= 0:
                    found.append((rot, perm))
    return found


def run_count(operations, natoms):
    left = {(i, a, s) for i in range(natoms) for a in range(3) for s in (1, -1)}
    count = 0
    while left:
        i, a, s = next(iter(left))
        count += 1
        for rot, perm in operations:
            col = s * rot[:, a]
            b = int(np.argmax(abs(col)))
            left.discard((int(perm[i]), b, int(col[b])))
    return count


def orbit_rank(site, u):
    return np.linalg.matrix_rank(np.array([rot @ np.array(u) for rot, p in site]))


cr = build((2, 2, 2))
ops = find_operations(cr)
site = [op for op in ops if op[1][0] == 0]
mover = {int(p[0]): (rot, p) for rot, p in ops}
moves = unit_moves(cr)


def single_move(u, atom=0):
    full = np.zeros((cr.n, 3))
    full[atom] = u
    return full


def rebuild_block(f, u):
    # constants between every atom and atom 0, from one force field
    block = np.zeros((cr.n, 3, 3))
    for rot, perm in site:
        block[perm] -= (f @ rot.T)[:, :, None] * (rot @ u)[None, None, :]
    return 3 * block / (len(site) * (u @ u))


def assemble(block):
    full = np.zeros((cr.n, 3, cr.n, 3))
    for i, (rot, perm) in mover.items():
        full[perm, :, i, :] = rot @ block @ rot.T
    return full


def one_run(u):
    return rebuild_block(forces(single_move(u), cr), u)


TO_THZ = np.sqrt(sc.e / 1e-18 / sc.atomic_mass) / (2 * np.pi) / 1e12


def frequencies(full, q):
    # q in units of 2 pi / lattice constant
    dyn = np.zeros((2, 3, 2, 3), dtype=complex)
    for k2 in (0, 1):
        phase = np.exp(-0.5j * np.pi * ((cr.pos - cr.pos[k2]) @ np.array(q)))
        for k1 in (0, 1):
            pick = cr.sub == k1
            dyn[k1, :, k2, :] = np.einsum('j,jab->ab', phase[pick],
                                          full[pick, :, k2, :])
    dyn = dyn.reshape(6, 6) / MASS
    w2 = np.linalg.eigvalsh((dyn + dyn.conj().T) / 2)
    return np.sign(w2) * np.sqrt(abs(w2)) * TO_THZ


# The force routine against the energy, at a random distorted structure
rng = np.random.default_rng(7)
distorted = rng.normal(0, 0.005, (cr.n, 3))
slope = energy(distorted + 1j * TINY * moves, cr).imag / TINY
assert np.allclose(forces(distorted, cr).ravel(), -slope, atol=1e-10)
assert abs(forces(np.zeros((cr.n, 3)), cr)).max() < 1e-11

# Reference constants: every atom and axis, no symmetry used
H = hessian(cr)
assert abs(H - H.transpose(2, 3, 0, 1)).max() < 1e-9

# Site symmetry
assert len(site) == 24 and len(mover) == cr.n
assert not any(np.array_equal(rot, -np.eye(3)) for rot, p in site)
assert any(np.array_equal(rot, -np.eye(3)) and p[0] == 1 and p[1] == 0
           for rot, p in ops)
x_axis = np.array([1.0, 0, 0])
reversers = [op for op in site if np.array_equal(op[0] @ x_axis, -x_axis)]
proper = sum(np.linalg.det(rot) > 0 for rot, p in reversers)
assert len(reversers) == 4 and proper == 2
directions = [v for v in product(range(-2, 3), repeat=3) if any(v)]
for v in directions:
    can_reverse = any(np.array_equal(rot @ np.array(v), -np.array(v))
                      for rot, p in site)
    assert can_reverse == (np.prod(v) == 0)
    assert orbit_rank(site, v) == 3

# One column of the reference matrix must return the whole matrix
from_column = assemble(rebuild_block(-H[:, :, 0, 0], x_axis))
column_error = abs(from_column - H).max()
assert column_error < 1e-8

# Opposite run: real calculation against each of the four site operations
f_plus = forces(single_move(STEP * x_axis), cr)
f_minus = forces(single_move(-STEP * x_axis), cr)
mismatch = 0.0
for rot, perm in reversers:
    predicted = np.zeros_like(f_plus)
    predicted[perm] = f_plus @ rot.T
    mismatch = max(mismatch, abs(predicted - f_minus).max())
inversion_miss = abs(f_plus + f_minus).max()
assert mismatch < 1e-11 and inversion_miss > 1e-3
assert abs(f_plus[0] + f_minus[0]).max() < 1e-11
central = -(f_plus - f_minus) / (2 * STEP)
assert abs(one_run(STEP * x_axis)[:, :, 0] - central).max() < 1e-8

# Third derivatives and the even-order error of a general direction
third = np.zeros((cr.n, 3, 3))
s = 1e-4
for c in range(3):
    b, g = [k for k in range(3) if k != c]
    eb, eg = np.eye(3)[b], np.eye(3)[g]
    up, down = [-forces(single_move(sg * s * eg) + 1j * TINY * single_move(eb),
                        cr).imag / TINY for sg in (1, -1)]
    third[:, :, c] = (up - down) / (2 * s)
for v in ((1, 1, 1), (1, 2, 2), (-1, 2, 3)):
    u = STEP * np.array(v) / np.linalg.norm(v)
    even_part = (one_run(u) - one_run(-u)) / 2
    formula = 3 * third * np.prod(u) / STEP ** 2
    assert abs(even_part - formula).max() < 2e-3 * abs(formula).max()

# Errors against displacement length
diag = np.ones(3) / np.sqrt(3)
exact_block = H[:, :, 0, :]
lengths = (0.0005, 0.001, 0.002, 0.004)
err_axis = [one_run(d * x_axis) - exact_block for d in lengths]
err_diag = [one_run(d * diag) - exact_block for d in lengths]
ratio_axis = np.linalg.norm(err_axis[2]) / np.linalg.norm(err_axis[1])
ratio_diag = np.linalg.norm(err_diag[2]) / np.linalg.norm(err_diag[1])
assert abs(ratio_axis - 4) < 0.02 and abs(ratio_diag - 2) < 0.1
one_sided = abs(-f_plus / STEP - exact_block[:, :, 0]).max()

# Noise carried from one run into the constants (independent components)
variance = sum(rebuild_block(e, STEP * x_axis) ** 2 for e in moves)
spread = NOISE * np.sqrt(variance)
assert abs(spread[0, 0, 0] * STEP / NOISE - 1) < 1e-9
assert abs(spread[1, 0, 0] * STEP / NOISE - 0.5) < 1e-9

# Run counts, and a supercell that is not cubic
count_none = run_count([(np.eye(3, dtype=int), np.arange(cr.n))], cr.n)
count_shift = run_count([op for op in ops if np.array_equal(op[0], np.eye(3))],
                        cr.n)
count_full = run_count(ops, cr.n)
flat = build((2, 2, 1))
flat_ops = find_operations(flat)
flat_site = [op for op in flat_ops if op[1][0] == 0]
count_flat = run_count(flat_ops, flat.n)
rank_flat_axis = orbit_rank(flat_site, (1, 0, 0))
rank_flat_oblique = orbit_rank(flat_site, (1, 0, 1))
assert (count_none, count_shift, count_full, count_flat) == (384, 12, 1, 2)
assert rank_flat_axis == 2 and rank_flat_oblique == 3
assert any(np.array_equal(rot @ np.array((1, 0, 1)), (-1, 0, -1))
           for rot, p in flat_site)


def column_norm_ratio(crystal, matrix):
    other = (crystal.sub == 0) & (np.arange(crystal.n) != 0)
    return (np.linalg.norm(matrix[other, :, 0, 0])
            / np.linalg.norm(matrix[other, :, 0, 2]))


norm_cubic = column_norm_ratio(cr, H)
norm_flat = column_norm_ratio(flat, hessian(flat))
assert abs(norm_cubic - 1) < 1e-9 and abs(norm_flat - 1) > 0.01

# Frequencies, with an analytic check of the optical mode
gamma, xpoint = (0, 0, 0), (1, 0, 0)
optical = frequencies(H, gamma)[-1]
ta_x = frequencies(H, xpoint)[0]
bond_k = 2 * BOND_DEPTH * BOND_DECAY ** 2
spring = 4 * bond_k / 3 + 256 * ANGLE_K / (27 * R0 ** 2)
assert abs(optical / (np.sqrt(2 * spring / MASS) * TO_THZ) - 1) < 1e-8
full_axis = assemble(one_run(STEP * x_axis))
full_diag = assemble(one_run(STEP * diag))
full_anti = assemble(one_run(-STEP * diag))
shift_axis = frequencies(full_axis, gamma)[-1] - optical
shift_diag = frequencies(full_diag, gamma)[-1] - optical
shift_anti = frequencies(full_anti, gamma)[-1] - optical
assert shift_diag * shift_anti < 0 and abs(shift_diag) > 10 * abs(shift_axis)
shift_ta = frequencies(full_axis, xpoint)[0] - ta_x

# Thermal displacements: how large is the part of the force left out?
w2, modes = np.linalg.eigh(H.reshape(3 * cr.n, 3 * cr.n) / MASS)
assert abs(w2[:3]).max() < 1e-8 and w2[3] > 0.1
thz = np.sqrt(w2[3:]) * TO_THZ
assert abs(thz - ta_x).min() < 1e-6
omega = 2 * np.pi * 1e12 * thz
mass_kg = MASS * sc.atomic_mass
x = sc.hbar * omega / (2 * sc.k * TEMPERATURE)
width = np.sqrt(sc.hbar / (2 * mass_kg * omega) / np.tanh(x)) * 1e9
sample = (rng.normal(size=(400, len(width))) * width) @ modes[:, 3:].T
f_true = forces(sample.reshape(-1, cr.n, 3), cr).reshape(400, -1)
f_harm = -sample @ H.reshape(3 * cr.n, 3 * cr.n)
thermal_rms = np.sqrt((width ** 2).sum() / (3 * cr.n))
assert abs(np.sqrt((sample ** 2).mean()) / thermal_rms - 1) < 0.03
anharmonic = np.sqrt(((f_true - f_harm) ** 2).mean() / (f_true ** 2).mean())
coupled = int((abs(exact_block).max((1, 2)) > 1e-8).sum())
assert coupled == 17


def vec(v):
    return ' '.join(f'{k:.5f}' for k in v)


partner = int(cr.lookup[tuple(np.array((-1, -1, 1)) % cr.periods)])
half_turn = np.diag([-1, -1, 1])
assert np.allclose(half_turn @ f_plus[partner], f_minus[1], atol=1e-11)

print(f'lattice constant: {LATTICE} nm; bond length: {R0:.5f} nm')
print(f'Morse depth: {BOND_DEPTH} eV; decay: {BOND_DECAY} 1/nm')
print(f'angle constant: {ANGLE_K} eV; mass: {MASS} u')
print(f'bond spring: {bond_k:.1f} eV/nm^2')
print(f'displacement: {STEP} nm; force noise: {NOISE} eV/nm')
print(f'atoms: {cr.n}; supercell operations: {len(ops)}')
print(f'site operations: {len(site)}; sending x to -x: {len(reversers)}')
print(f'  of these, proper rotations: {proper}')
print(f'directions tested for reversal: {len(directions)}')
print(f'signed axis runs, no symmetry: {count_none}')
print(f'signed axis runs, translations only: {count_shift}')
print(f'signed axis runs, full symmetry: {count_full}')
print(f'2x2x1 cell: site operations {len(flat_site)}, axis runs {count_flat}')
print(f'2x2x1 orbit rank: [100] {rank_flat_axis}, [101] {rank_flat_oblique}')
print(f'x/z column norm, same sublattice, 2x2x2: {norm_cubic:.4f}')
print(f'x/z column norm, same sublattice, 2x2x1: {norm_flat:.4f}')
print('forces in eV/nm (x y z):')
print(f'  moved atom, +x run: {vec(f_plus[0])}')
print(f'  neighbour (1,1,1), +x run: {vec(f_plus[1])}')
print(f'  neighbour (-1,-1,1), +x run: {vec(f_plus[partner])}')
print(f'  the latter after half turn about z: {vec(half_turn @ f_plus[partner])}')
print(f'  neighbour (1,1,1), real -x run: {vec(f_minus[1])}')
print(f'largest miss, site operation: {mismatch:.1e} eV/nm')
print(f'largest miss, plain sign change: {inversion_miss:.5f} eV/nm')
print(f'full matrix from one exact column, miss: {column_error:.1e} eV/nm^2')
print(f'on-site constant xx: {H[0, 0, 0, 0]:.3f} eV/nm^2')
print(f'neighbour (1,1,1) constant xx: {H[1, 0, 0, 0]:.3f} eV/nm^2')
print(f'neighbour (1,1,1) constant xy: {H[1, 0, 0, 1]:.3f} eV/nm^2')
print(f'on-site third derivative xyz: {third[0, 0, 0]:.1f} eV/nm^3')
print(f'one-sided x column, largest error: {one_sided:.4f} eV/nm^2')
print('d (nm), largest error [100], [111], on-site noise (eV/nm^2):')
for d, ea, ed in zip(lengths, err_axis, err_diag):
    print(f'  {d:.4f}  {abs(ea).max():.5f}  {abs(ed).max():.4f}  {NOISE / d:.3f}')
print(f'error growth on doubling d: [100] {ratio_axis:.3f}, [111] {ratio_diag:.3f}')
print(f'noise in on-site xx: {spread[0, 0, 0]:.3f} eV/nm^2')
print(f'noise in neighbour xx: {spread[1, 0, 0]:.3f} eV/nm^2')
print(f'optical frequency at Gamma: {optical:.4f} THz')
print(f'  shift, [100] run: {shift_axis:.6f} THz')
print(f'  shift, [111] run: {shift_diag:.5f} THz')
print(f'  shift, opposite [111] run: {shift_anti:.5f} THz')
print(f'transverse acoustic at X: {ta_x:.4f} THz')
print(f'  shift, [100] run: {shift_ta:.6f} THz')
print(f'  rough real silicon value: {TA_X_ROUGH} THz')
print(f'  model / rough value: {ta_x / TA_X_ROUGH:.2f}')
print(f'atoms coupled to one atom, itself included: {coupled}')
print(f'thermal rms displacement per axis, this supercell only, {TEMPERATURE:.0f} K: {thermal_rms:.5f} nm')
print(f'anharmonic share of rms force, {TEMPERATURE:.0f} K: {anharmonic:.3f}')
print('every check passed')
```

It prints:

```
lattice constant: 0.54 nm; bond length: 0.23383 nm
Morse depth: 2.0 eV; decay: 14.0 1/nm
angle constant: 2.0 eV; mass: 28.0 u
bond spring: 784.0 eV/nm^2
displacement: 0.001 nm; force noise: 0.001 eV/nm
atoms: 64; supercell operations: 1536
site operations: 24; sending x to -x: 4
  of these, proper rotations: 2
directions tested for reversal: 124
signed axis runs, no symmetry: 384
signed axis runs, translations only: 12
signed axis runs, full symmetry: 1
2x2x1 cell: site operations 8, axis runs 2
2x2x1 orbit rank: [100] 2, [101] 3
x/z column norm, same sublattice, 2x2x2: 1.0000
x/z column norm, same sublattice, 2x2x1: 1.0445
forces in eV/nm (x y z):
  moved atom, +x run: -1.34875 0.00000 0.00000
  neighbour (1,1,1), +x run: 0.34982 0.22108 0.22108
  neighbour (-1,-1,1), +x run: 0.34623 0.21490 -0.21490
  the latter after half turn about z: -0.34623 -0.21490 -0.21490
  neighbour (1,1,1), real -x run: -0.34623 -0.21490 -0.21490
largest miss, site operation: 7.5e-16 eV/nm
largest miss, plain sign change: 0.00618 eV/nm
full matrix from one exact column, miss: 5.7e-14 eV/nm^2
on-site constant xx: 1348.810 eV/nm^2
neighbour (1,1,1) constant xx: -348.041 eV/nm^2
neighbour (1,1,1) constant xy: -217.980 eV/nm^2
on-site third derivative xyz: 32770.1 eV/nm^3
one-sided x column, largest error: 3.0986 eV/nm^2
d (nm), largest error [100], [111], on-site noise (eV/nm^2):
  0.0005  0.01445  9.4956  2.000
  0.0010  0.05778  19.0631  1.000
  0.0020  0.23114  38.4177  0.500
  0.0040  0.92482  78.0326  0.250
error growth on doubling d: [100] 4.000, [111] 2.017
noise in on-site xx: 1.000 eV/nm^2
noise in neighbour xx: 0.500 eV/nm^2
optical frequency at Gamma: 15.5895 THz
  shift, [100] run: -0.000323 THz
  shift, [111] run: 0.10808 THz
  shift, opposite [111] run: -0.10725 THz
transverse acoustic at X: 5.8359 THz
  shift, [100] run: -0.000735 THz
  rough real silicon value: 4.5 THz
  model / rough value: 1.30
atoms coupled to one atom, itself included: 17
thermal rms displacement per axis, this supercell only, 300 K: 0.00699 nm
anharmonic share of rms force, 300 K: 0.158
every check passed
```
